# Shared or separate s and p exponents for a silicon pseudo-atom: verification in Python

```python
"""Shared versus separate Gaussian exponents for the silicon pseudo-atom.

Result under test: sharing three exponents between s and p raises the optimized
Hartree-Fock energy, leaves the number of two-electron integrals unchanged,
and reduces the number of distinct primitive shell quartets.
Radial primitives are r**l exp(-exponent*r*r); atomic units are used.
F0, F2 and G1 are Slater radial repulsion integrals. The ccECP potential is
sum c*r**(n-2)*exp(-g*r*r), with channel -1 local and 0, 1 acting on s, p.
"""
import itertools
import numpy as np
from scipy import constants, integrate, optimize
from scipy.special import gamma, hyp1f1
from pyscf import gto, scf

# State data: s and p occupations, then weights of F0ss, F0sp, G1sp and
# the parallel-spin p-pair energy F0pp - F2pp/5.
TRIPLET = (2, 2, 1, 4, 2 / 3, 1)
QUINTET = (1, 3, 0, 3, 1, 3)


def pseudo_atom(exp_s, exp_p, spin):
    shells = [[0, [float(a), 1.0]] for a in exp_s]
    shells += [[1, [float(b), 1.0]] for b in exp_p]
    return gto.M(atom="Si 0 0 0", basis={"Si": shells},
                 ecp={"Si": "ccecp"}, spin=spin, verbose=0)


template = pseudo_atom([0.1, 0.5], [0.1, 0.5], 2)
CHARGE = int(template.atom_charge(0))
assert template.nelectron == CHARGE == 4
ECP = [(l, n, term[0], term[1])
       for l, powers in template._ecp["Si"][1]
       for n, terms in enumerate(powers) for term in terms]


def moment(power, exponent):
    return 0.5 * gamma((power + 1) / 2) / exponent ** ((power + 1) / 2)


def repulsion_k(k, p, q):
    return gamma(k + 1.5) / (4 * p * q * (p + q) ** (k + 0.5))


def repulsion_f0_sp(p, q):
    total = p + q
    return np.sqrt(np.pi) / (8 * p) * (
        total ** -0.5 / q ** 2 + 0.5 * total ** -1.5 / q)


def repulsion_f0_pp(p, q):
    total = p + q
    first = total ** -0.5 / p ** 2 + 0.5 * total ** -1.5 / p
    second = total ** -1.5 / p ** 2 + 1.5 * total ** -2.5 / p
    return np.sqrt(np.pi) / 8 * (first / q ** 2 + 0.5 * second / q)


def one_electron(exponents, l):
    pair = exponents[:, None] + exponents
    overlap = moment(2 * l + 2, pair)
    core = (2 * l + 3) * np.outer(exponents, exponents) / pair * overlap
    core -= CHARGE * moment(2 * l + 1, pair)
    for channel, n, width, strength in ECP:
        if channel in (-1, l):
            core += strength * moment(2 * l + n, pair + width)
    norm = 1 / np.sqrt(np.diag(overlap))
    scale = np.outer(norm, norm)
    return overlap * scale, core * scale, norm


def radial_integrals(a, b, state):
    _, _, w_ss, w_sp, w_g, w_pp = state
    s_s, h_s, n_s = one_electron(a, 0)
    s_p, h_p, n_p = one_electron(b, 1)
    scale_s, scale_p = np.outer(n_s, n_s).ravel(), np.outer(n_p, n_p).ravel()
    p_s = (a[:, None] + a).ravel()
    p_p = (b[:, None] + b).ravel()
    ss = w_ss * repulsion_k(0, p_s[:, None], p_s)
    pp = w_pp * (repulsion_f0_pp(p_p[:, None], p_p)
                 - repulsion_k(2, p_p[:, None], p_p) / 5)
    left = a[:, None, None, None] + b[None, None, :, None]
    right = a[None, :, None, None] + b[None, None, None, :]
    exchange = repulsion_k(1, left, right).reshape(len(p_s), len(p_p))
    sp = w_sp * repulsion_f0_sp(p_s[:, None], p_p) - w_g * exchange
    return (s_s, s_p, h_s, h_p, ss * np.outer(scale_s, scale_s),
            sp * np.outer(scale_s, scale_p),
            pp * np.outer(scale_p, scale_p), n_s, n_p)


def orbital_energy(c_s, c_p, data, state):
    s_s, s_p, h_s, h_p, ss, sp, pp = data[:7]
    d_s = np.outer(c_s, c_s).ravel() / (c_s @ s_s @ c_s)
    d_p = np.outer(c_p, c_p).ravel() / (c_p @ s_p @ c_p)
    return (state[0] * h_s.ravel() @ d_s + state[1] * h_p.ravel() @ d_p
            + d_s @ ss @ d_s + d_s @ sp @ d_p + d_p @ pp @ d_p)


def orthogonalizer(overlap):
    lower = np.linalg.cholesky(overlap)
    if np.min(np.diag(lower)) < 1e-3:
        raise np.linalg.LinAlgError("nearly dependent primitives")
    return np.linalg.inv(lower).T


def atom_scf(a, b, state, tolerance=1e-13):
    a, b = np.asarray(a, float), np.asarray(b, float)
    data = radial_integrals(a, b, state)
    s_s, s_p, h_s, h_p, ss, sp, pp = data[:7]
    x_s, x_p = orthogonalizer(s_s), orthogonalizer(s_p)
    d_s, d_p = np.zeros(len(a) ** 2), np.zeros(len(b) ** 2)
    previous = np.inf
    for iteration in range(400):
        f_s = state[0] * h_s + (2 * ss @ d_s + sp @ d_p).reshape(h_s.shape)
        f_p = state[1] * h_p + (sp.T @ d_s + 2 * pp @ d_p).reshape(h_p.shape)
        c_s = x_s @ np.linalg.eigh(x_s.T @ f_s @ x_s)[1][:, 0]
        c_p = x_p @ np.linalg.eigh(x_p.T @ f_p @ x_p)[1][:, 0]
        c_s /= np.sqrt(c_s @ s_s @ c_s)
        c_p /= np.sqrt(c_p @ s_p @ c_p)
        energy = orbital_energy(c_s, c_p, data, state)
        if abs(energy - previous) < tolerance:
            return energy, c_s, c_p, data
        previous = energy
        mix = 1.0 if iteration == 0 else 0.7
        d_s = (1 - mix) * d_s + mix * np.outer(c_s, c_s).ravel()
        d_p = (1 - mix) * d_p + mix * np.outer(c_p, c_p).ravel()
    raise np.linalg.LinAlgError("self-consistency not reached")


def split(x, shared):
    exponents = np.exp(x)
    if shared:
        return exponents, exponents
    half = len(x) // 2
    return exponents[:half], exponents[half:]


def energy_and_gradient(x, shared):
    x = np.clip(x, -6, 6)
    try:
        energy, c_s, c_p, data = atom_scf(*split(x, shared), TRIPLET)
    except np.linalg.LinAlgError:
        return 10.0, np.zeros(len(x))
    raw_s, raw_p = c_s * data[7], c_p * data[8]
    gradient, step = np.zeros(len(x)), 1e-4
    for i in range(len(x)):
        values = []
        for sign in (1, -1):
            moved = x.copy()
            moved[i] += sign * step
            changed = radial_integrals(*split(moved, shared), TRIPLET)
            values.append(orbital_energy(raw_s / changed[7],
                                         raw_p / changed[8], changed, TRIPLET))
        gradient[i] = (values[0] - values[1]) / (2 * step)
    return energy, gradient


def full_gradient(x, shared, step=1e-3):
    result = []
    for direction in np.eye(len(x)):
        plus = atom_scf(*split(x + step * direction, shared), TRIPLET)[0]
        minus = atom_scf(*split(x - step * direction, shared), TRIPLET)[0]
        result.append((plus - minus) / (2 * step))
    return np.array(result)


def best_minimum(starts, shared):
    runs = [optimize.minimize(energy_and_gradient, np.log(start),
                              args=(shared,), jac=True, method="BFGS",
                              options={"gtol": 1e-6, "maxiter": 250})
            for start in starts]
    best = min(runs, key=lambda run: run.fun)
    hits = sum(abs(run.fun - best.fun) < 1e-7 for run in runs)
    assert np.max(np.abs(full_gradient(best.x, shared))) < 1e-5
    step = 0.01
    hessian = np.array([
        (full_gradient(best.x + step * e, shared)
         - full_gradient(best.x - step * e, shared)) / (2 * step)
        for e in np.eye(len(best.x))])
    lowest = np.linalg.eigvalsh((hessian + hessian.T) / 2)[0]
    assert lowest > 0
    return best.fun, best.x, hits, len(runs), lowest


# Radial repulsion formulas against direct two-dimensional quadrature.
p_test, q_test = 0.7, 1.9
cases = [(k, k + 2, k + 2, repulsion_k(k, p_test, q_test)) for k in range(3)]
cases += [(0, 2, 4, repulsion_f0_sp(p_test, q_test)),
          (0, 4, 4, repulsion_f0_pp(p_test, q_test))]
for k, m, n, formula in cases:
    def integrand(small, large):
        one = small ** m * large ** n * np.exp(
            -p_test * small ** 2 - q_test * large ** 2)
        two = large ** m * small ** n * np.exp(
            -p_test * large ** 2 - q_test * small ** 2)
        return (one + two) * small ** k / large ** (k + 1)
    direct = integrate.dblquad(integrand, 0, 12, 0, lambda r: r)[0]
    assert abs(direct - formula) < 1e-7

# Fixed-coefficient derivative against fully relaxed energies off the optimum.
for trial, is_shared in (([0.08, 0.3, 1.2], True),
                         ([0.08, 0.3, 1.2, 0.1, 0.4, 2.0], False)):
    point = np.log(trial)
    assert np.allclose(energy_and_gradient(point, is_shared)[1],
                       full_gradient(point, is_shared), atol=2e-6)

grid = (0.08, 0.2, 0.5, 1.3, 3.5)
shared = best_minimum(list(itertools.combinations(grid, 3)), True)
seeds = [(0.08, 0.2, 1.3), (0.08, 0.5, 3.5), (0.08, 0.2, 0.5)]
separate = best_minimum([s + p for s in seeds for p in seeds], False)
shared_four = best_minimum(list(itertools.combinations(grid, 4)), True)
x_shared = np.sort(np.exp(shared[1]))
a_best, b_best = [np.sort(v) for v in split(separate[1], False)]
x_four = np.sort(np.exp(shared_four[1]))
all_s = atom_scf(a_best, a_best, TRIPLET)[0]
all_p = atom_scf(b_best, b_best, TRIPLET)[0]
assert separate[0] <= shared[0] + 1e-9
assert shared[0] <= min(all_s, all_p) + 1e-9
assert shared_four[0] <= shared[0] + 1e-9

large = 0.03 * 2.2 ** np.arange(12)
larger = 0.025 * 2.0 ** np.arange(14)
reference = atom_scf(larger, larger, TRIPLET, 1e-10)[0]
reference_change = abs(reference - atom_scf(large, large, TRIPLET, 1e-10)[0])
assert reference_change < 1e-4
assert reference < min(separate[0], shared_four[0])

bases = {"shared 3": (x_shared, x_shared), "separate 3": (a_best, b_best),
         "shared 4": (x_four, x_four), "reference": (larger, larger)}
promotion = {}
for name, (a, b) in bases.items():
    tol = 1e-10 if name == "reference" else 1e-13
    energies = [atom_scf(a, b, state, tol)[0] for state in (TRIPLET, QUINTET)]
    promotion[name] = energies[1] - energies[0]
    if name in ("shared 3", "separate 3"):
        for energy, spin in zip(energies, (2, 4)):
            solver = scf.ROHF(pseudo_atom(a, b, spin))
            solver.init_guess, solver.conv_tol = "1e", 1e-11
            independent = solver.kernel()
            assert solver.converged and abs(independent - energy) < 1e-7


def count_work(centres, exponents, is_shared):
    """Enumerate unique function quartets and the shell data each one needs."""
    functions, shell_ids = [], {}
    for centre, exponent, l in itertools.product(
            range(centres), range(exponents), (0, 1, 1, 1)):
        label = (centre, exponent) if is_shared else (centre, exponent, l)
        functions.append((shell_ids.setdefault(label, len(shell_ids)), l))
    pairs = [(min(f[0], g[0]), max(f[0], g[0]), f[1] + g[1])
             for f, g in itertools.combinations_with_replacement(functions, 2)]
    highest, integrals = {}, 0
    for bra, ket in itertools.combinations_with_replacement(pairs, 2):
        integrals += 1
        u, v = bra[:2], ket[:2]
        key = (u, v) if u <= v else (v, u)
        highest[key] = max(highest.get(key, 0), bra[2] + ket[2])
    return integrals, len(highest), sum(v + 1 for v in highest.values())


def quartet_formula(shells):
    pairs = shells * (shells + 1) // 2
    return pairs * (pairs + 1) // 2


work = {}
for name, count, is_shared in (("shared 3", 3, True),
                               ("separate 3", 3, False),
                               ("shared 4", 4, True)):
    for centres in (1, 2):
        work[name, centres] = count_work(centres, count, is_shared)
        shells = centres * count * (1 if is_shared else 2)
        assert work[name, centres][1] == quartet_formula(shells)
assert work["shared 3", 2][0] == work["separate 3", 2][0]
ratio = {m: quartet_formula(6 * m) / quartet_formula(3 * m)
         for m in (1, 2, 10)}
l_quartets = list(itertools.product((0, 1), repeat=4))
quartet_limit = len(l_quartets)
boys_limit = sum(sum(ls) + 1 for ls in l_quartets) / 5
assert abs(quartet_formula(6 * 10 ** 6) / quartet_formula(3 * 10 ** 6)
           - quartet_limit) < 1e-4


def hermite_expansion(i, j, t, a, b, distance):
    if t < 0 or t > i + j:
        return 0.0
    total, reduced = a + b, a * b / (a + b)
    if i == j == 0:
        return np.exp(-reduced * distance ** 2)
    if j == 0:
        i, factor = i - 1, -reduced * distance / a
    else:
        j, factor = j - 1, reduced * distance / b
    return (hermite_expansion(i, j, t - 1, a, b, distance) / (2 * total)
            + factor * hermite_expansion(i, j, t, a, b, distance)
            + (t + 1) * hermite_expansion(i, j, t + 1, a, b, distance))


# All 256 integrals of four sp shells from one table of five Boys values.
sites = np.array([[0, 0, 0], [0.7, 1.1, -0.3],
                  [-0.8, 0.4, 1.3], [1.2, -0.6, 0.9]], float)
alpha = x_shared[[0, 1, 2, 1]]
p_sum, q_sum = alpha[0] + alpha[1], alpha[2] + alpha[3]
bra_centre = (alpha[0] * sites[0] + alpha[1] * sites[1]) / p_sum
ket_centre = (alpha[2] * sites[2] + alpha[3] * sites[3]) / q_sum
shift = bra_centre - ket_centre
reduced_sum = p_sum * q_sum / (p_sum + q_sum)
boys_argument = reduced_sum * shift @ shift
boys = [hyp1f1(n + 0.5, n + 1.5, -boys_argument) / (2 * n + 1)
        for n in range(5)]


def hermite_repulsion(order, n=0):
    if min(order) < 0:
        return 0.0
    for axis in range(3):
        if order[axis] > 0:
            one, two = list(order), list(order)
            one[axis] -= 1
            two[axis] -= 2
            return ((order[axis] - 1) * hermite_repulsion(two, n + 1)
                    + shift[axis] * hermite_repulsion(one, n + 1))
    return (-2 * reduced_sum) ** n * boys[n]


powers = [(0, 0, 0), (1, 0, 0), (0, 1, 0), (0, 0, 1)]
orders = [o for o in itertools.product(range(5), repeat=3) if sum(o) <= 4]
repulsion_table = {o: hermite_repulsion(o) for o in orders}


def pair_expansion(f, g, i, j):
    terms = {}
    ranges = [range(f[x] + g[x] + 1) for x in range(3)]
    for order in itertools.product(*ranges):
        terms[order] = np.prod([
            hermite_expansion(f[x], g[x], order[x], alpha[i], alpha[j],
                              sites[i, x] - sites[j, x]) for x in range(3)])
    return terms


bra_terms = [[pair_expansion(f, g, 0, 1) for g in powers] for f in powers]
ket_terms = [[pair_expansion(f, g, 2, 3) for g in powers] for f in powers]
norms = [(2 * a / np.pi) ** 0.75
         * np.array([1, 2 * np.sqrt(a), 2 * np.sqrt(a), 2 * np.sqrt(a)])
         for a in alpha]
prefactor = 2 * np.pi ** 2.5 / (p_sum * q_sum * np.sqrt(p_sum + q_sum))
from_table = np.zeros((4, 4, 4, 4))
for i, j, k, l in itertools.product(range(4), repeat=4):
    value = sum(c * d * (-1) ** sum(v)
                * repulsion_table[tuple(np.add(u, v).tolist())]
                for u, c in bra_terms[i][j].items()
                for v, d in ket_terms[k][l].items())
    from_table[i, j, k, l] = (prefactor * value * norms[0][i] * norms[1][j]
                              * norms[2][k] * norms[3][l])
carriers = gto.M(
    atom=[("H%d" % (i + 1), tuple(sites[i])) for i in range(4)],
    basis={"H%d" % (i + 1): [[0, [float(alpha[i]), 1.0]],
                            [1, [float(alpha[i]), 1.0]]] for i in range(4)},
    unit="Bohr", spin=0, verbose=0)
library = carriers.intor("int2e").reshape(16, 16, 16, 16)
table_error = np.max(np.abs(from_table - library[:4, 4:8, 8:12, 12:16]))
assert table_error < 1e-9


def row(values, digits=5):
    return " ".join(f"{v:.{digits}f}" for v in values)


def positive(c):
    return c * np.sign(c[np.argmax(np.abs(c))])


to_ev = constants.physical_constants["Hartree energy in eV"][0]
print(f"Si ccECP: valence charge {CHARGE}; n means r^(n-2)")
for channel, n, width, strength in ECP:
    print(f"ECP l={channel} n={n} g={width:.6f} c={strength:.6f} a.u.")
print("shared exponents / bohr^-2:", row(x_shared))
print("separate s exponents / bohr^-2:", row(a_best))
print("separate p exponents / bohr^-2:", row(b_best))
print("four shared exponents / bohr^-2:", row(x_four))
for name in ("shared 3", "separate 3"):
    solution = atom_scf(*bases[name], TRIPLET)
    print(f"{name} s coefficients:", row(positive(solution[1])))
    print(f"{name} p coefficients:", row(positive(solution[2])))
for name, result in (("shared 3", shared), ("separate 3", separate),
                     ("shared 4", shared_four)):
    print(f"{name} energy: {result[0]:.7f} Ha; "
          f"best from {result[2]}/{result[3]} starts")
    print(f"{name} lowest log-Hessian eigenvalue: {result[4]:.3e} Ha")
print(f"s-optimal exponents for both: {all_s:.7f} Ha")
print(f"p-optimal exponents for both: {all_p:.7f} Ha")
print(f"large-basis reference: {reference:.7f} Ha")
print(f"reference basis change: {1000 * reference_change:.5f} mHa")
loss = shared[0] - separate[0]
print(f"sharing loss: {1000 * loss:.4f} mHa = {loss * to_ev:.5f} eV")
for name, result in (("shared 3", shared), ("separate 3", separate),
                     ("shared 4", shared_four)):
    print(f"{name} radial error: {1000 * (result[0] - reference):.4f} mHa")
for name, value in promotion.items():
    print(f"{name} promotion energy: {value * to_ev:.5f} eV")
for (name, centres), counts in work.items():
    print(f"{name}, {centres} centre(s): integrals {counts[0]}, "
          f"quartets {counts[1]}, Boys {counts[2]}")
print("quartet ratios, 1, 2, 10 centres:", row(ratio.values(), 3))
print(f"many-centre limits: quartets {quartet_limit}, Boys {boys_limit:.1f}")
for fraction in (0.3, 0.6):
    speedup = 1 / (1 - fraction + fraction / ratio[2])
    print(f"2-centre speedup for quartet time share {fraction}: {speedup:.3f}")
print(f"one Boys table: {len(boys)} values, {from_table.size} integrals")
print(f"largest table-integral error: {table_error:.1e} Ha")
print("checks complete")
```

Running it gives:

```
Si ccECP: valence charge 4; n means r^(n-2)
ECP l=-1 n=1 g=5.168316 c=4.000000 a.u.
ECP l=-1 n=2 g=3.933474 c=-14.818174 a.u.
ECP l=-1 n=3 g=8.861690 c=20.673264 a.u.
ECP l=0 n=2 g=9.447023 c=14.832760 a.u.
ECP l=0 n=2 g=2.553812 c=26.349664 a.u.
ECP l=1 n=2 g=3.660001 c=7.621400 a.u.
ECP l=1 n=2 g=1.903653 c=10.331583 a.u.
shared exponents / bohr^-2: 0.09423 0.31050 1.08961
separate s exponents / bohr^-2: 0.09572 0.27727 1.14010
separate p exponents / bohr^-2: 0.08630 0.29007 2.03426
four shared exponents / bohr^-2: 0.06382 0.17808 0.54850 1.03457
shared 3 s coefficients: 0.62594 0.61136 -0.32882
shared 3 p coefficients: 0.62603 0.48809 -0.03725
separate 3 s coefficients: 0.58240 0.61598 -0.29542
separate 3 p coefficients: 0.58934 0.51758 -0.02312
shared 3 energy: -3.6679302 Ha; best from 10/10 starts
shared 3 lowest log-Hessian eigenvalue: 3.861e-02 Ha
separate 3 energy: -3.6700215 Ha; best from 9/9 starts
separate 3 lowest log-Hessian eigenvalue: 7.386e-03 Ha
shared 4 energy: -3.6714667 Ha; best from 5/5 starts
shared 4 lowest log-Hessian eigenvalue: 2.363e-03 Ha
s-optimal exponents for both: -3.6660412 Ha
p-optimal exponents for both: -3.6260121 Ha
large-basis reference: -3.6724775 Ha
reference basis change: 0.01363 mHa
sharing loss: 2.0913 mHa = 0.05691 eV
shared 3 radial error: 4.5473 mHa
separate 3 radial error: 2.4560 mHa
shared 4 radial error: 1.0108 mHa
shared 3 promotion energy: 2.47527 eV
separate 3 promotion energy: 2.46496 eV
shared 4 promotion energy: 2.44983 eV
reference promotion energy: 2.45253 eV
shared 3, 1 centre(s): integrals 3081, quartets 21, Boys 105
shared 3, 2 centre(s): integrals 45150, quartets 231, Boys 1155
separate 3, 1 centre(s): integrals 3081, quartets 231, Boys 693
separate 3, 2 centre(s): integrals 45150, quartets 3081, Boys 9243
shared 4, 1 centre(s): integrals 9316, quartets 55, Boys 275
shared 4, 2 centre(s): integrals 139656, quartets 666, Boys 3330
quartet ratios, 1, 2, 10 centres: 11.000 13.338 15.463
many-centre limits: quartets 16, Boys 9.6
2-centre speedup for quartet time share 0.3: 1.384
2-centre speedup for quartet time share 0.6: 2.247
one Boys table: 5 values, 256 integrals
largest table-integral error: 1.8e-15 Ha
checks complete
```
